# Ioffe-Regel estimate of the localization density in twofold-valley silicon: verification in Python

```python
"""Ioffe-Regel localization density of a (100) silicon inversion layer.

Result under test: n_c = gs*gv*e/(4*pi*hbar*mu) = 2*e/(h*mu), from kF*l = 1.
gs, gv: spin and valley degeneracy; mu: mobility at the threshold density;
kF: Fermi wavenumber; l = vF*tau: transport mean free path.
The program also sizes density-dependent mobility, valley splitting,
temperature, interactions, higher valleys and layer thickness.
Internal quantities are in SI units, except that the well is solved in meV
and the static response is checked in units of q.
"""
import numpy as np
from scipy.constants import e, h, hbar, k as kB, m_e, epsilon_0, pi
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

gs, gv = 2, 2
g = gs * gv
mass = 0.19 * m_e             # in-plane mass of the twofold valleys
mass_normal = 0.916 * m_e     # their mass normal to the surface
mu = 1.0                      # 1e4 cm2/Vs
eps_si, eps_ox = 11.7, 3.9
eps_mean = 0.5 * (eps_si + eps_ox) * epsilon_0
n_peak = 5e15                 # density where a varying mobility equals mu
n_depl = 1e15                 # depletion charge number density
splitting = 1e-4 * e          # valley splitting
meV = 1e-3 * e


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def lattice_density(k_max, degeneracy):
    """Count periodic-box states inside a circle, per unit area."""
    dk = k_max / 400.37
    i = np.arange(-402, 403)
    inside = (i[:, None]**2 + i[None, :]**2) * dk**2 <= k_max**2
    return degeneracy * np.count_nonzero(inside) * (dk / (2 * pi))**2


# Threshold from the formula
n_c = g * e / (4 * pi * hbar * mu)
kF = np.sqrt(4 * pi * n_c / g)
EF = (hbar * kF)**2 / (2 * mass)
tau = mass * mu / e
mfp = hbar * kF / mass * tau
sigma = n_c * e * mu

# State count, and kF*l with velocity from the slope of the band, two masses
assert close(lattice_density(kF, g), n_c, 2e-3)
for m_test in (mass, 0.4 * m_e):
    dk = 1e-4 * kF
    band = lambda q: (hbar * q)**2 / (2 * m_test)
    velocity = (band(kF + dk) - band(kF - dk)) / (2 * dk * hbar)
    assert close(kF * velocity * m_test * mu / e, 1.0, 1e-6)

# Boltzmann conductivity by a sum over k at low temperature
step = 0.005 * kF
axis = (np.arange(-300, 300) + 0.5) * step
kx, ky = np.meshgrid(axis, axis, indexing="ij")
energy = hbar**2 * (kx**2 + ky**2) / (2 * mass)
kT = 0.04 * EF
minus_df = 1 / (4 * kT * np.cosh((energy - EF) / (2 * kT))**2)
cell = (step / (2 * pi))**2
sigma_sum = g * e**2 * tau * cell * np.sum((hbar * kx / mass)**2 * minus_df)
assert close(sigma_sum, 2 * e**2 / h, 2e-3)
assert close(sigma, sigma_sum, 2e-3)
assert close(hbar / tau, 2 * EF, 1e-9)

# Static response for q < 2kF, in units q = 1: angular and radial integrals
k_in, k_out = 0.3, 0.8
angular = quad(lambda t: 1 / (1 + 2 * k_in * np.cos(t)), 0, 2 * pi)[0]
assert close(angular, 2 * pi / np.sqrt(1 - 4 * k_in**2), 1e-7)
pole = np.arccos(-1 / (2 * k_out))


def regular_part(t):
    if abs(t - pole) < 1e-9:
        return -1 / (2 * k_out * np.sin(pole))
    return (t - pole) / (1 + 2 * k_out * np.cos(t))


principal = quad(regular_part, 0, pi, weight="cauchy", wvar=pole)[0]
assert abs(principal) < 1e-5
radial = quad(lambda q: q / np.sqrt(1 - 4 * q * q), 0, 0.5)[0]
dos = g * mass / (2 * pi * hbar**2)
response = 2 * g / (4 * pi**2) * (2 * mass / hbar**2) * 2 * pi * radial
assert close(response, dos, 1e-6)
q_screen = e**2 * dos / (2 * eps_mean)


def rate_per_impurity(n, qs):
    """Golden-rule transport rate divided by impurity sheet density.

    Holds for a layer of zero thickness and to lowest order in the impurity
    potential, which is not weak here, so thresholds from it are formal.
    """
    k = np.sqrt(4 * pi * n / g)
    integral = quad(lambda t: (1 - np.cos(t))
                    / (2 * np.sin(t / 2) + qs / k)**2,
                    0, pi, epsabs=0, epsrel=1e-9)[0]
    return mass / (pi * hbar**3) * (e**2 / (2 * eps_mean * k))**2 * integral


# Golden rule as a lattice sum with a narrow Gaussian for energy conservation
width = 0.03 * EF
delta = np.exp(-0.5 * ((energy - EF) / width)**2) / (width * np.sqrt(2 * pi))
transfer = np.hypot(kx - kF, ky)
potential = e**2 / (2 * eps_mean * (transfer + q_screen))
one_minus_cos = 1 - kx / np.hypot(kx, ky)
rate_sum = 2 * pi / hbar * cell * np.sum(potential**2 * one_minus_cos * delta)
assert close(rate_sum, rate_per_impurity(n_c, q_screen), 5e-3)


def varying_mobility(n, qs):
    return mu * rate_per_impurity(n_peak, qs) / rate_per_impurity(n, qs)


def varying_threshold(qs):
    def log_kl(log_n):
        n = np.exp(log_n)
        k = np.sqrt(4 * pi * n / g)
        return np.log(hbar * k**2 * varying_mobility(n, qs) / e)
    return np.exp(brentq(log_kl, np.log(1e13), np.log(1e17)))


n_bare = varying_threshold(0.0)
n_screened = varying_threshold(q_screen)
assert close(n_bare, np.sqrt(n_c * n_peak), 1e-6)
assert n_c < n_screened < n_bare
assert n_screened < 1.3 * n_c
n_imp = e / (mass * mu * rate_per_impurity(n_peak, q_screen))

# Split valleys, lower one at kF*l = 1
n_split = n_c * (1 - splitting / (2 * EF))
k_upper = np.sqrt(2 * mass * (EF - splitting)) / hbar
counted = lattice_density(kF, gs) + lattice_density(k_upper, gs)
assert close(counted, n_split, 2e-3)

# Interaction strength
spacing = 1 / np.sqrt(pi * n_c)
bohr = 4 * pi * eps_mean * hbar**2 / (mass * e**2)
r_s = spacing / bohr
coulomb = e**2 / (4 * pi * eps_mean * spacing)
assert close(coulomb / EF, 2 * r_s, 1e-9)

# Triangular well of the depletion field: both valley ladders
field = e * n_depl / (eps_si * epsilon_0)
airy_root = -ai_zeros(1)[0][0]


def well(m_z):
    dz = 0.05e-9
    z = dz * np.arange(1, 2401)
    hop = hbar**2 / (2 * m_z * dz**2) / meV
    value, vector = eigh_tridiagonal(2 * hop + e * field * z / meV,
                                     -hop * np.ones(z.size - 1),
                                     select="i", select_range=(0, 0))
    formula = airy_root * (hbar**2 / (2 * m_z))**(1/3) * (e * field)**(2/3)
    assert close(value[0] * meV, formula, 1e-3)
    mean_z = np.sum(z * vector[:, 0]**2)
    assert close(mean_z, 2 * formula / (3 * e * field), 1e-3)
    return formula, mean_z


E_two, thickness = well(mass_normal)
E_four, _ = well(mass)
gap = E_four - E_two
assert gap > 10 * EF

cm2 = 1e-4
print(f"Mobility: {mu*1e4:.0f} cm2/Vs")
print(f"In-plane mass: {mass/m_e:.3f} m_e")
print(f"Normal mass, twofold valleys: {mass_normal/m_e:.3f} m_e")
print(f"Relative permittivity Si, oxide: {eps_si:.1f}, {eps_ox:.1f}")
print(f"Mean relative permittivity: {eps_mean/epsilon_0:.2f}")
print(f"e/h: {e/h:.4e} 1/(V s)")
print(f"Localization density n_c: {n_c:.4e} m^-2")
print(f"Localization density n_c: {n_c*cm2:.3e} cm^-2")
print(f"Fermi wavenumber: {kF*1e-9:.5f} nm^-1")
print(f"Mean free path: {mfp*1e9:.2f} nm")
print(f"Fermi wavelength: {2*pi/kF*1e9:.1f} nm")
print(f"Scattering time: {tau*1e12:.3f} ps")
print(f"Fermi energy: {EF/meV:.4f} meV")
print(f"Broadening hbar/tau: {hbar/tau/meV:.4f} meV")
print(f"Fermi temperature: {EF/kB:.2f} K")
print(f"Conductivity n e mu: {sigma*1e6:.2f} uS")
print(f"Conductivity in e^2/h: {sigma*h/e**2:.4f}")
print(f"Conductivity from k sum in e^2/h: {sigma_sum*h/e**2:.4f}")
print(f"Density for kF*l = pi: {pi*n_c*cm2:.3e} cm^-2")
print(f"Density for kF*l = 2 pi: {2*pi*n_c*cm2:.3e} cm^-2")
print(f"Reference density for varying mobility: {n_peak*cm2:.2e} cm^-2")
print(f"kF*l at reference density: {n_peak/n_c:.2f}")
print(f"Golden-rule threshold, bare charges: {n_bare*cm2:.3e} cm^-2")
print(f"Mobility there, bare: {varying_mobility(n_bare, 0.0)*1e4:.0f} cm2/Vs")
print(f"Golden-rule threshold, screened charges: {n_screened*cm2:.3e} cm^-2")
mu_s = varying_mobility(n_screened, q_screen)
print(f"Mobility there, screened: {mu_s*1e4:.0f} cm2/Vs")
print(f"Screening wavenumber: {q_screen*1e-9:.3f} nm^-1")
print(f"Impurity density, screened model: {n_imp*cm2:.3e} cm^-2")
print(f"Impurities per electron at threshold: {n_imp/n_screened:.2f}")
print(f"Valley splitting: {splitting/meV:.3f} meV")
print(f"Threshold with this splitting: {n_split*cm2:.3e} cm^-2")
print(f"Threshold with upper valley empty: {n_c/2*cm2:.3e} cm^-2")
print(f"kB*T/E_F at 1 K: {kB*1.0/EF:.3f}")
print(f"kB*T/E_F at 4.2 K: {kB*4.2/EF:.3f}")
print(f"Effective Bohr radius: {bohr*1e9:.3f} nm")
print(f"Interaction parameter r_s: {r_s:.2f}")
print(f"Coulomb energy / Fermi energy: {coulomb/EF:.2f}")
print(f"Depletion density: {n_depl*cm2:.2e} cm^-2")
print(f"Depletion field: {field*1e-8:.4f} MV/cm")
print(f"Lowest level, twofold valleys: {E_two/meV:.2f} meV")
print(f"Lowest level, fourfold valleys: {E_four/meV:.2f} meV")
print(f"Gap to fourfold valleys: {gap/meV:.2f} meV")
print(f"Mean distance from interface: {thickness*1e9:.2f} nm")
print(f"kF times mean distance: {kF*thickness:.3f}")
print("PASS")
```

Printed output:

```
Mobility: 10000 cm2/Vs
In-plane mass: 0.190 m_e
Normal mass, twofold valleys: 0.916 m_e
Relative permittivity Si, oxide: 11.7, 3.9
Mean relative permittivity: 7.80
e/h: 2.4180e+14 1/(V s)
Localization density n_c: 4.8360e+14 m^-2
Localization density n_c: 4.836e+10 cm^-2
Fermi wavenumber: 0.03898 nm^-1
Mean free path: 25.66 nm
Fermi wavelength: 161.2 nm
Scattering time: 1.080 ps
Fermi energy: 0.3047 meV
Broadening hbar/tau: 0.6093 meV
Fermi temperature: 3.54 K
Conductivity n e mu: 77.48 uS
Conductivity in e^2/h: 2.0000
Conductivity from k sum in e^2/h: 2.0000
Density for kF*l = pi: 1.519e+11 cm^-2
Density for kF*l = 2 pi: 3.039e+11 cm^-2
Reference density for varying mobility: 5.00e+11 cm^-2
kF*l at reference density: 10.34
Golden-rule threshold, bare charges: 1.555e+11 cm^-2
Mobility there, bare: 3110 cm2/Vs
Golden-rule threshold, screened charges: 5.573e+10 cm^-2
Mobility there, screened: 8678 cm2/Vs
Screening wavenumber: 1.841 nm^-1
Impurity density, screened model: 7.652e+10 cm^-2
Impurities per electron at threshold: 1.37
Valley splitting: 0.100 meV
Threshold with this splitting: 4.042e+10 cm^-2
Threshold with upper valley empty: 2.418e+10 cm^-2
kB*T/E_F at 1 K: 0.283
kB*T/E_F at 4.2 K: 1.188
Effective Bohr radius: 2.172 nm
Interaction parameter r_s: 11.81
Coulomb energy / Fermi energy: 23.62
Depletion density: 1.00e+11 cm^-2
Depletion field: 0.0155 MV/cm
Lowest level, twofold valleys: 10.83 meV
Lowest level, fourfold valleys: 18.30 meV
Gap to fourfold valleys: 7.47 meV
Mean distance from interface: 4.67 nm
kF times mean distance: 0.182
PASS
```
